# Ewald summation for a charged defect in an anisotropic dielectric cell: a numerical check

```python
"""
Result under test: site potential of a periodic point charge in an anisotropic
dielectric with uniform neutralising background (unit charge, atomic units),
 v = sum_R' erfc(g s)/(D s) + (4 pi/V) sum_G' exp(-GeG/4g^2)/(GeG)
     - 2 g/(D sqrt(pi)) - pi/(V g^2),
 s = sqrt(R.eps^-1.R), D = sqrt(det eps), GeG = G.eps.G, V = cell volume,
 g = splitting parameter; primes omit the zero vector.  v must not depend on g,
 and must equal -alpha/(eps L) for a cubic cell in an isotropic medium.
Rows of 'cell' are lattice vectors.  Energy correction = -q^2 v/2.
The example is a charged defect in a Si/SiO2 supercell; a sharp-layer solution
sizes the error of replacing the layers by one homogeneous tensor.
"""
import numpy as np
import mpmath as mp
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import erfc

REACH = 6.0  # erfc(6) and exp(-36) are below double precision of the sums


def lattice_points(vectors, metric, radius):
    """All lattice vectors whose length in the given metric is <= radius."""
    gram = vectors @ metric @ vectors.T
    nmax = np.floor(radius * np.sqrt(np.diag(np.linalg.inv(gram)))).astype(int)
    index = np.indices(2 * nmax + 1).reshape(3, -1).T - nmax
    length2 = ((index @ gram) * index).sum(axis=1)
    keep = length2 <= radius**2
    return index[keep] @ vectors, np.sqrt(length2[keep])


def balanced_gamma(cell, eps):
    volume = abs(np.linalg.det(cell))
    return np.sqrt(np.pi) * (np.sqrt(np.linalg.det(eps)) / volume) ** (1 / 3)


def ewald_terms(cell, eps, gamma):
    """Real, reciprocal, self and background terms, and the two term counts."""
    volume, root = abs(np.linalg.det(cell)), np.sqrt(np.linalg.det(eps))
    recip = 2 * np.pi * np.linalg.inv(cell).T
    s = lattice_points(cell, np.linalg.inv(eps), REACH / gamma)[1]
    w = lattice_points(recip, eps, 2 * gamma * REACH)[1]
    s, w = s[s > 0], w[w > 0]
    terms = np.array([
        np.sum(erfc(gamma * s) / s) / root,
        4 * np.pi / volume * np.sum(np.exp(-w**2 / (4 * gamma**2)) / w**2),
        -2 * gamma / (root * np.sqrt(np.pi)),
        -np.pi / (volume * gamma**2)])
    return terms, len(s), len(w)


def site_potential(cell, eps, factor=1.0):
    return ewald_terms(cell, eps, factor * balanced_gamma(cell, eps))[0].sum()


def full_potential(points, cell, eps):
    """Zero-average periodic potential at general points."""
    gamma = balanced_gamma(cell, eps)
    volume, root = abs(np.linalg.det(cell)), np.sqrt(np.linalg.det(eps))
    inverse = np.linalg.inv(eps)
    offset = np.sqrt(((points @ inverse) * points).sum(axis=1)).max()
    sites = lattice_points(cell, inverse, REACH / gamma + offset)[0]
    waves, w = lattice_points(2 * np.pi * np.linalg.inv(cell).T, eps,
                              2 * gamma * REACH)
    waves, w = waves[w > 0], w[w > 0]
    delta = points[:, None, :] - sites[None, :, :]
    s = np.sqrt(((delta @ inverse) * delta).sum(axis=2))
    near = (erfc(gamma * s) / s).sum(axis=1) / root
    weight = np.exp(-w**2 / (4 * gamma**2)) / w**2
    far = 4 * np.pi / volume * (np.cos(points @ waves.T) @ weight)
    return near + far - np.pi / (volume * gamma**2)


# ---------- tests on a triclinic cell with a full tensor ----------
tri = np.array([[4.0, 0.3, -0.2], [0.9, 4.6, 0.4], [-0.7, 0.8, 5.3]])
ten = np.array([[3.0, 0.6, 0.2], [0.6, 5.0, -0.7], [0.2, -0.7, 2.2]])
tri_volume, tri_root = abs(np.linalg.det(tri)), np.sqrt(np.linalg.det(ten))
tri_inv = np.linalg.inv(ten)
tri_length = (tri_volume / tri_root) ** (1 / 3)
v_tri = site_potential(tri, ten)
scale = tri_root * tri_length
factors = [0.5, 0.75, 1.0, 1.5, 2.0]
scan = np.array([site_potential(tri, ten, f) for f in factors])
gamma_spread = np.ptp(scan) * scale
assert gamma_spread < 1e-11
no_background = [ewald_terms(tri, ten, f * balanced_gamma(tri, ten))[0][:3].sum()
                 for f in factors]
broken_spread = np.ptp(no_background) * scale
assert broken_spread > 0.1

# index bounds miss no lattice point
box = np.indices((25, 25, 25)).reshape(3, -1).T - 12
box_r = box @ tri
brute_count = np.sum(((box_r @ tri_inv) * box_r).sum(axis=1) <= 81.0)
assert brute_count == len(lattice_points(tri, tri_inv, 9.0)[1])

# pure real-space Yukawa sum, extrapolated to zero screening
kappas = np.linspace(0.8, 1.7, 7) / tri_length
s_all = lattice_points(tri, tri_inv, 36 / kappas[0])[1]
s_all = s_all[s_all > 0]
yukawa = np.array([np.sum(np.exp(-k * s_all) / s_all) / tri_root
                   - 4 * np.pi / (tri_volume * k**2) - k / tri_root
                   for k in kappas])
powers = np.vander((kappas * tri_length) ** 2, increasing=True)
v_yukawa = np.linalg.solve(powers, yukawa)[0]
assert abs(v_yukawa - v_tri) * scale < 1e-6

# electric flux through spheres: enclosed point charge plus background
nodes, weights = np.polynomial.legendre.leggauss(24)
azimuth = 2 * np.pi * np.arange(48) / 48
ct, az = np.meshgrid(nodes, azimuth, indexing="ij")
st = np.sqrt(1 - ct**2)
normal = np.stack([st * np.cos(az), st * np.sin(az), ct], axis=-1).reshape(-1, 3)
solid = np.repeat(weights, 48) * 2 * np.pi / 48
step = 2e-5
flux_error = 0.0
for radius in (0.8, 1.6):
    up = full_potential(radius * normal + step * normal @ ten, tri, ten)
    down = full_potential(radius * normal - step * normal @ ten, tri, ten)
    flux = -radius**2 * np.sum(solid * (up - down)) / (2 * step)
    expected = 4 * np.pi * (1 - 4 * np.pi * radius**3 / (3 * tri_volume))
    flux_error = max(flux_error, abs(flux / expected - 1))
assert flux_error < 1e-6

# zero cell average (offset-grid error is removed by extrapolation)
grid_means = []
for n in (3, 6):
    frac = (np.indices((n, n, n)).reshape(3, -1).T + 0.5) / n
    grid_means.append(full_potential(frac @ tri, tri, ten).mean())
cell_mean = (4 * grid_means[1] - grid_means[0]) / 3
assert abs(cell_mean) * scale < 1e-10

# the site potential is the limit of the full potential less the bare one
tiny = np.array([[6e-4, -5e-4, 7e-4]])
bare = 1 / (tri_root * np.sqrt((tiny @ tri_inv @ tiny.T)[0, 0]))
assert abs(full_potential(tiny, tri, ten)[0] - bare - v_tri) * scale < 1e-5

# equal work in both sums gives the least total work
work = [sum(ewald_terms(tri, ten, f * balanced_gamma(tri, ten))[1:])
        for f in (0.6, 1.0, 1.7)]
assert work[1] < work[0] and work[1] < work[2]

# ---------- cubic constant from a direct sum of neutral cubes ----------
alpha = -site_potential(np.eye(3), np.eye(3))
x, wx = np.polynomial.legendre.leggauss(40)
x, wx = x / 2, wx / 2
cube_integral = 1.5 * np.sum(np.outer(wx, wx)
                             / np.sqrt(x[:, None]**2 + x[None, :]**2 + 0.25))
halfwidths, cube_sums = [], []
for n in (10, 20, 40):
    j2 = np.arange(-n, n + 1.0) ** 2
    r2 = (j2[:, None, None] + j2[None, :, None] + j2[None, None, :]).ravel()
    cube_sums.append(np.sum(1 / np.sqrt(r2[r2 > 0]))
                     - (2 * n + 1) ** 2 * cube_integral)
    halfwidths.append(n + 0.5)
even = np.vander(np.array(halfwidths) ** -2.0, increasing=True)
cube_limit = np.linalg.solve(even, np.array(cube_sums))[0]
alpha_direct = -(cube_limit - np.pi / 6)
assert abs(alpha - alpha_direct) < 1e-6
assert abs(site_potential(7.0 * np.eye(3), 3.9 * np.eye(3))
           + alpha_direct / (3.9 * 7.0)) < 1e-7

# ---------- sharp-layer electrostatics, charge at the oxide centre ----------
mp.mp.dps = 20
beta_half = (mp.zeta(0.5, 0.25) - mp.zeta(0.5, 0.75)) / 2
square_constant = float(4 * mp.zeta(0.5) * beta_half)


def layer_response(k, d_si, d_ox, e_si, e_ox):
    """In-plane Fourier component of the potential at a unit charge."""
    t_ox = np.tanh(k * d_ox / 2)
    y_si = e_si * np.tanh(k * d_si / 2)
    admittance = e_ox * k * (y_si + e_ox * t_ox) / (e_ox + y_si * t_ox)
    return 2 * np.pi / admittance


def layer_zero(d_si, d_ox, e_si, e_ox):
    """Zero in-plane component with background, less its average, times area."""
    height = d_si + d_ox
    cube = (1 - d_ox / height) ** 3
    return 2 * np.pi * height / 6 * ((1 - cube) / e_ox + cube / e_si)


def layered_periodic(edge, d_si, d_ox, e_si, e_ox):
    """Site potential less the bare potential in bulk oxide."""
    n = int(36 * edge / (2 * np.pi * d_ox)) + 1
    j2 = np.arange(-n, n + 1.0) ** 2
    k = 2 * np.pi / edge * np.sqrt(j2[:, None] + j2[None, :]).ravel()
    k = k[k > 0]
    excess = layer_response(k, d_si, d_ox, e_si, e_ox) - 2 * np.pi / (e_ox * k)
    return ((layer_zero(d_si, d_ox, e_si, e_ox) + excess.sum()) / edge**2
            + square_constant / (e_ox * edge))


def layered_isolated(d_ox, e_si, e_ox):
    """One charge in an oxide film between silicon half-spaces."""
    def integrand(k):
        g = layer_response(k, np.inf, d_ox, e_si, e_ox)
        return k / (2 * np.pi) * (g - 2 * np.pi / (e_ox * k))
    return quad(integrand, 0, 40 / d_ox, epsabs=1e-12, limit=200)[0]


# example inputs: round geometry, rough typical permittivities
edge, d_si, d_ox = 15.0, 16.0, 12.0       # angstrom
e_si, e_ox, e_ox_fast = 11.7, 3.9, 2.1    # static, static, electronic
height = d_si + d_ox


def laminate_tensor(oxide):
    parallel = (d_si * e_si + d_ox * oxide) / height
    normal_part = height / (d_si / e_si + d_ox / oxide)
    return np.diag([parallel, parallel, normal_part])


eps = laminate_tensor(e_ox)
e_par, e_perp = eps[0, 0], eps[2, 2]
cell = np.diag([edge, edge, height])
v_hom = site_potential(cell, eps)

# finite-difference solution of the layered equation across one period
n_fd = 560
h = height / n_fd
face = (np.arange(n_fd) + 0.5) * h
e_face = np.where(np.minimum(face, height - face) < d_ox / 2, e_ox, e_si)
e_left = np.roll(e_face, 1)
stiff = np.diag((e_face + e_left) / h**2)
for i in range(n_fd):
    stiff[i, (i + 1) % n_fd] -= e_face[i] / h**2
    stiff[(i + 1) % n_fd, i] -= e_face[i] / h**2
source = np.zeros(n_fd)
source[0] = 4 * np.pi / h
k_test = 2 * np.pi / edge
g_fd = np.linalg.solve(stiff + np.diag(k_test**2 * (e_face + e_left) / 2),
                       source)[0]
g_layer = layer_response(k_test, d_si, d_ox, e_si, e_ox)
assert abs(g_fd / g_layer - 1) < 1e-3
zero_fd = np.linalg.solve(stiff + np.ones((n_fd, n_fd)) / n_fd,
                          source - 4 * np.pi / height)[0]
assert abs(zero_fd / layer_zero(d_si, d_ox, e_si, e_ox) - 1) < 1e-3

# equal layers must reproduce the Ewald result
v_equal = layered_periodic(edge, d_si, d_ox, e_ox, e_ox)
assert abs(v_equal - site_potential(cell, e_ox * np.eye(3))) < 1e-10

# isolated film against the series of image charges
v_iso = layered_isolated(d_ox, e_si, e_ox)
contrast = (e_ox - e_si) / (e_ox + e_si)
orders = np.arange(1, 200)
v_images = 2 / (e_ox * d_ox) * np.sum(contrast**orders / orders)
assert abs(v_iso - v_images) < 1e-9

# large cubic cells: images interact through silicon (linear error removed)
big = [size * (layered_periodic(size, size - d_ox, d_ox, e_si, e_ox) - v_iso)
       for size in (400.0, 800.0)]
far_constant = -(2 * big[1] - big[0]) * e_si
assert abs(far_constant / alpha - 1) < 0.02

# laminate averages from long-wave transfer matrices and response
k_small = 0.01 / height
transfer = np.eye(2)
for d, e in ((d_si, e_si), (d_ox, e_ox)):
    c, sh = np.cosh(k_small * d), np.sinh(k_small * d)
    transfer = transfer @ np.array([[c, sh / (e * k_small)],
                                    [e * k_small * sh, c]])
decay = np.arccosh(np.trace(transfer) / 2) / (height * k_small)
assert abs(decay / np.sqrt(e_par / e_perp) - 1) < 1e-4
long_wave = 4 * np.pi / (height * k_small**2
                         * layer_response(k_small, d_si, d_ox, e_si, e_ox))
assert abs(long_wave / e_par - 1) < 1e-3

# height at which the homogeneous-tensor correction vanishes
zero_height = brentq(lambda z: site_potential(np.diag([edge, edge, z]), eps),
                     edge, 8 * edge, xtol=1e-10)
zero_formula = -3 * square_constant * edge / np.pi * np.sqrt(e_perp / e_par)
assert abs(zero_height / zero_formula - 1) < 1e-6

# ---------- energies and neglected effects ----------
coulomb = sc.e / (4 * np.pi * sc.epsilon_0) * 1e10   # eV angstrom
hartree = sc.physical_constants["Hartree energy in eV"][0]
corr_hom = -coulomb * v_hom / 2
mean_eps = np.trace(eps) / 3
corr_scalar = -coulomb * site_potential(cell, mean_eps * np.eye(3)) / 2
v_per = layered_periodic(edge, d_si, d_ox, e_si, e_ox)
corr_layer = coulomb * (v_iso - v_per) / 2
corr_fast = -coulomb * site_potential(cell, laminate_tensor(e_ox_fast)) / 2
corr_layer_fast = coulomb / 2 * (
    layered_isolated(d_ox, e_si, e_ox_fast)
    - layered_periodic(edge, d_si, d_ox, e_si, e_ox_fast))
temperature, carriers = 300.0, 1e17                  # K, cm^-3
debye = 1e10 * np.sqrt(e_si * sc.epsilon_0 * sc.k * temperature
                       / (carriers * 1e6 * sc.e**2))
debye_shift = coulomb / (2 * e_si * debye)
barrier, mass = 3.1, 0.4                             # eV, free-electron masses
decay_rate = np.sqrt(2 * mass * sc.m_e * barrier * sc.e) / sc.hbar * 1e-10
tunnel = np.exp(-2 * decay_rate * d_ox / 2)
field = 100 * coulomb / (e_ox * (d_ox / 2) ** 2)     # MV/cm

print(f"Triclinic test, scaled site potential v D l: {v_tri * scale:.8f}")
print(f"  same from Yukawa real-space sum: {v_yukawa * scale:.8f}")
print(f"  spread over gamma/gamma0 = {factors[0]} to {factors[-1]}: "
      f"{gamma_spread:.1e}")
print(f"  spread without background term: {broken_spread:.4f}")
print(f"  largest relative flux error: {flux_error:.1e}")
print(f"  terms summed at gamma/gamma0 = 0.6, 1, 1.7: {work}")
print(f"Cubic constant alpha, Ewald: {alpha:.9f}")
print(f"Cubic constant alpha, neutral cubes: {alpha_direct:.9f}")
print(f"Integral of 1/r over unit cube: {cube_integral:.8f}")
print(f"Neutral-cube sum before mean shift: {cube_limit:.8f}")
print(f"Square-lattice constant c2: {square_constant:.8f}")
print(f"Example edge, Si, SiO2 thickness: {edge}, {d_si}, {d_ox} angstrom")
print(f"Cell height: {height:.1f} angstrom = {height / 10:.2f} nm")
print(f"Permittivity Si, SiO2 static, SiO2 electronic: "
      f"{e_si}, {e_ox}, {e_ox_fast}")
print(f"Laminate permittivity parallel, normal: {e_par:.4f}, {e_perp:.4f}")
print(f"Coulomb constant: {coulomb:.6f} eV angstrom")
gamma0 = balanced_gamma(cell, eps)
print(f"Balanced gamma0: {gamma0:.6f} 1/angstrom")
print("Energy terms q^2 v/2 in eV: real, reciprocal, self, background, total")
example_totals = []
for f in (0.7, 1.0, 1.4):
    terms, n_real, n_recip = ewald_terms(cell, eps, f * gamma0)
    energy = coulomb * terms / 2
    example_totals.append(energy.sum())
    print(f"  gamma/gamma0 {f}: " + ", ".join(f"{e:.6f}" for e in energy)
          + f", {energy.sum():.6f}")
    print(f"    vectors real, reciprocal: {n_real}, {n_recip}")
assert np.ptp(example_totals) < 1e-11
print(f"Correction, homogeneous tensor: {corr_hom:.5f} eV "
      f"= {corr_hom / hartree:.6f} hartree")
print(f"Scalar mean permittivity: {mean_eps:.4f}")
print(f"Correction, scalar mean permittivity: {corr_scalar:.5f} eV")
print(f"Height of zero correction: {zero_height:.3f} angstrom")
print(f"Layered periodic energy, bulk self removed: {coulomb*v_per/2:.5f} eV")
print(f"Layered isolated energy, bulk self removed: {coulomb*v_iso/2:.5f} eV")
print(f"Correction, sharp layers: {corr_layer:.5f} eV")
print(f"Homogeneous minus layered: {corr_hom - corr_layer:.5f} eV "
      f"({100 * (corr_hom / corr_layer - 1):.1f} percent)")
print(f"Large-cell constant from layers: {far_constant:.4f}")
print(f"Frozen-ion correction, homogeneous: {corr_fast:.5f} eV")
print(f"Frozen-ion correction, sharp layers: {corr_layer_fast:.5f} eV")
print(f"Temperature and carrier density: {temperature:.0f} K, "
      f"{carriers:.0e} cm^-3")
print(f"Thermal energy: {sc.k * temperature / sc.e:.4f} eV")
print(f"Debye length in Si: {debye:.1f} angstrom")
print(f"Carrier-screening energy scale: {debye_shift:.4f} eV")
print(f"Rough barrier and tunnelling mass: {barrier} eV, {mass} m_e")
print(f"Tunnelling factor, defect to Si: {tunnel:.1e}")
print(f"Bulk-oxide field at interface distance: {field:.1f} MV/cm")
print("no test failed")
```

Output:

```
Triclinic test, scaled site potential v D l: -2.67900412
  same from Yukawa real-space sum: -2.67900412
  spread over gamma/gamma0 = 0.5 to 2.0: 7.9e-16
  spread without background term: 3.7500
  largest relative flux error: 6.8e-09
  terms summed at gamma/gamma0 = 0.6, 1, 1.7: [792, 314, 824]
Cubic constant alpha, Ewald: 2.837297479
Cubic constant alpha, neutral cubes: 2.837297479
Integral of 1/r over unit cube: 2.38007736
Neutral-cube sum before mean shift: -2.31369870
Square-lattice constant c2: -3.90026492
Example edge, Si, SiO2 thickness: 15.0, 16.0, 12.0 angstrom
Cell height: 28.0 angstrom = 2.80 nm
Permittivity Si, SiO2 static, SiO2 electronic: 11.7, 3.9, 2.1
Laminate permittivity parallel, normal: 8.3571, 6.3000
Coulomb constant: 14.399645 eV angstrom
Balanced gamma0: 0.264670 1/angstrom
Energy terms q^2 v/2 in eV: real, reciprocal, self, background, total
  gamma/gamma0 0.7: 0.058297, 0.008985, -0.071755, -0.104599, -0.109072
    vectors real, reciprocal: 476, 54
  gamma/gamma0 1.0: 0.014937, 0.029751, -0.102507, -0.051253, -0.109072
    vectors real, reciprocal: 152, 158
  gamma/gamma0 1.4: 0.001755, 0.058833, -0.143510, -0.026150, -0.109072
    vectors real, reciprocal: 70, 466
Correction, homogeneous tensor: 0.10907 eV = 0.004008 hartree
Scalar mean permittivity: 7.6714
Correction, scalar mean permittivity: 0.12172 eV
Height of zero correction: 48.506 angstrom
Layered periodic energy, bulk self removed: -0.27288 eV
Layered isolated energy, bulk self removed: -0.12476 eV
Correction, sharp layers: 0.14813 eV
Homogeneous minus layered: -0.03905 eV (-26.4 percent)
Large-cell constant from layers: 2.8354
Frozen-ion correction, homogeneous: 0.10453 eV
Frozen-ion correction, sharp layers: 0.22041 eV
Temperature and carrier density: 300 K, 1e+17 cm^-3
Thermal energy: 0.0259 eV
Debye length in Si: 129.3 angstrom
Carrier-screening energy scale: 0.0048 eV
Rough barrier and tunnelling mass: 3.1 eV, 0.4 m_e
Tunnelling factor, defect to Si: 1.1e-03
Bulk-oxide field at interface distance: 10.3 MV/cm
no test failed
```
